\section*{Temperature jump at the wall of a 0.5 mm air capillary: what does it do to the axis temperature?}

\subsection*{Question}

I am modelling an air microdischarge in a capillary of inner diameter 0.5 mm (radius $R$), meant as a spot source for treating silicon wafers. The wall is at $T_w=$ 300 K, the pressure is $p=$ 10000 Pa, and the gas receives $P'=$ 100 W per metre of tube.

I write the thermal conductivity as $\kappa=\kappa_w(T/T_w)^s$ and the heating per volume as $W=W_0J_0(ar/R)$, where $a=$ 2.405 is the first zero of $J_0$. The Kirchhoff transform then gives the axis temperature $T_0$:

\begin{equation}
T_0^{s+1}=T_w^{s+1}+\frac{(s+1)\,T_w^{s}\,W_0R^2}{a^2\kappa_w},
\label{eq:axis}
\end{equation}

with 4 in place of $a^2=$ 5.78 for uniform heating. For a given profile, wall temperature and conductivity law, $T_0$ depends on the power per unit length only. At fixed pressure the axial density is $T_w/T_0$ times the density at wall temperature.

To get this I set $T(R)=T_w$. But a gas that delivers heat to a wall can be hotter than the wall right next to it, and my tube is narrow. How does that change $T_0$, and by how much here?

\subsection*{Answer}

To first order, a jump $\Delta T$ at the wall raises the axis temperature by $(T_w/T_0)^s\,\Delta T$. With the model parameters below, that is 2.28 K on top of a rise of 349 K. The jump also makes $T_0$ depend on pressure and radius.

\subsubsection*{Where the assumption enters}

Take a steady discharge in a long tube, without gas flow, in which the heat leaves by radial conduction:

\begin{equation}
-\frac1r\frac{d}{dr}\left(r\,\kappa\frac{dT}{dr}\right)=W_0J_0(ar/R).
\end{equation}

Define the transformed temperature

\begin{equation}
\Theta=\int_{T_w}^{T}\kappa\,dT'=\frac{\kappa_w}{(s+1)T_w^s}\left(T^{s+1}-T_w^{s+1}\right).
\end{equation}

Since $\kappa\,dT/dr=d\Theta/dr$, the equation is linear in $\Theta$, and the solution that is regular on the axis is

\begin{equation}
\Theta(r)=\Theta(R)+\frac{W_0R^2}{a^2}J_0(ar/R).
\end{equation}

Your boundary condition sets the constant $\Theta(R)$ to zero. Now let the gas profile reach the wall at $T_g=T_w+\Delta T$ instead. On the axis,

\begin{equation}
T_0^{s+1}=T_g^{s+1}+\frac{(s+1)\,T_w^{s}\,W_0R^2}{a^2\kappa_w}.
\label{eq:jumpaxis}
\end{equation}

The last term keeps $T_w$ and $\kappa_w$, because there they are the reference values of the conductivity law. Differentiating at fixed heating gives $dT_0/dT_g=(T_g/T_0)^s$, so to first order

\begin{equation}
\delta T_0=\left(\frac{T_w}{T_0}\right)^{s}\Delta T,
\label{eq:damp}
\end{equation}

with $T_0$ on the right taken from \eqref{eq:axis}. For $s>0$ the axis moves by less than the wall layer: the hotter gas there conducts better, so the same change in $\Theta$ needs a smaller change in $T$.

\subsubsection*{How large the jump is}

The heat flux into the wall follows from the power alone:

\begin{equation}
q=\frac{P'}{2\pi R},\qquad P'=\int_0^R W\,2\pi r\,dr=\frac{2\pi R^2W_0J_1(a)}{a}.
\end{equation}

To relate $q$ to $\Delta T$, use Maxwell's wall argument. Its premises are:

\begin{itemize}
\item The mean free path is small compared with $R$, so the wall is locally plane.
\item Arriving molecules have the distribution of the bulk gas: a Maxwellian at $T_g$ plus a part that is odd in the velocity normal to the wall and carries the heat flux.
\item The molecules are rigid diatomic rotors of one mass $m$, with classical rotation.
\item One accommodation coefficient $\alpha$ covers translation and rotation. It is the actual energy transfer to the wall divided by the transfer if all molecules left in equilibrium with it.
\end{itemize}

The Maxwellian part delivers $\Gamma=p/\sqrt{2\pi mk_BT_g}$ molecules per area and time. Each brings on average $2k_BT_g$ of translational and $k_BT_g$ of rotational energy. The odd part gives an energy-flux integrand that is even in the normal velocity, so the arriving half carries $q/2$. By the same symmetry it adds nothing to $\Gamma$, since the net particle flux is zero. The arriving energy flux is therefore $3k_BT_g\Gamma+q/2$, and full accommodation would send back $3k_BT_w\Gamma$. Hence

\begin{equation}
q=\alpha\left(3k_B\Gamma\,\Delta T+\frac q2\right).
\end{equation}

Solving for $q$, and evaluating $\Gamma$ at $T_w$ to first order,

\begin{equation}
q=h\,\Delta T,\qquad h=\frac{6\alpha}{2-\alpha}\,p\,\sqrt{\frac{k_B}{2\pi mT_w}}.
\label{eq:h}
\end{equation}

Together with \eqref{eq:damp}, the first correction is

\begin{equation}
\delta T_0=\left(\frac{T_w}{T_0}\right)^{s}\frac{P'}{2\pi Rh}.
\label{eq:final}
\end{equation}

Because $h\propto p$, the correction at given $P'$ scales as $1/(pR)$. This is where your ``power per unit length only'' ceases to hold.

\subsubsection*{As a fraction of the temperature rise}

Let $\zeta=\kappa_w/h$, which is a length, and $\theta=T_0/T_w$. Eliminating $P'$ with \eqref{eq:axis} gives

\begin{equation}
\frac{\delta T_0}{T_0-T_w}=aJ_1(a)\,\frac{\zeta}{R}\,F(\theta),\qquad
F=\frac{1}{s+1}\left[1+\frac{1-\theta^{-s}}{\theta-1}\right].
\label{eq:fraction}
\end{equation}

The fraction in the bracket is the slope of a chord of the concave function $1-\theta^{-s}$, drawn from $\theta=1$. It falls from $s$ to 0 as $\theta$ grows, so $F$ falls from 1 to $1/(s+1)$. More power thus raises $\delta T_0$ in kelvin but lowers it as a fraction of the rise. For uniform heating, 2 replaces $aJ_1(a)=$ 1.25.

\subsubsection*{Your capillary}

I treat the air as a model gas with these assumed parameters: $\kappa_w=$ 0.026 W/(m K), $s=$ 0.75, $m=$ 28.8 amu and $\alpha=$ 0.8. The steps are then:

\begin{enumerate}
\item Without a jump, \eqref{eq:axis} gives $T_0=$ 649 K.
\item The wall flux is $q=$ 6.37 W/cm$^2$.
\item Equation \eqref{eq:h} gives a jump of $\Delta T=$ 4.07 K, with $\zeta=$ 1660 nm and $\zeta/R=$ 0.00664.
\item The damping factor $(T_w/T_0)^s$ is 0.561, so the axis warms by $\delta T_0=$ 2.28 K.
\end{enumerate}

That is 0.653 percent of the rise. The axial density $p/(k_BT_0)$ drops by 0.351 percent to first order. If you keep $T_g$ in $\Gamma$ and use \eqref{eq:jumpaxis} without expanding, the axis warms by 2.30 K instead.

At the same power per length but at 100000 Pa, the first-order shift is 0.228 K. Going the other way, it reaches 1 percent of the rise at 6530 Pa. So for this model at your pressure, setting $T(R)=T_w$ costs less than 1 percent of the temperature rise. To redo the estimate for another wall surface, change $\alpha$: the shift is proportional to $(2-\alpha)/\alpha$.